# Bias Need Not Widen the Depletion Region of a Double Barrier: a program that tests the result

```python
"""Double barrier at a grain boundary with fixed charge and equal doping.

Result under test: the total depletion width W = sigma/N and the capacitance
C = eps/W do not depend on bias until the forward-biased side collapses near
Vc = e sigma^2/(2 eps N).
Symbols: sigma = trapped electrons per boundary area, N = donor density,
eps = permittivity, VT = kT/e, w1 and w2 = net positive charge per area on the
left (forward) and right (reverse) side divided by e times the local doping.
The right grain is positive by the bias. Each grain has a flat quasi-Fermi level.
The reference is a finite-difference Poisson-Boltzmann solution.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, kB, hbar = sc.e, sc.k, sc.hbar
T = 300.0
VT = kB * T / e
eps_r = 9.0
eps = eps_r * sc.epsilon_0
N = 1e23                 # m^-3
sigma = 1.8e16           # m^-2
mass_ratio = 0.3
mass = mass_ratio * sc.m_e
gap = 3.3                # eV, rough size for a wide-gap oxide
mobility = 100e-4        # m^2/Vs, rough
grain = 10e-6            # m, rough

# Derived quantities of the depletion model
W = sigma / N
Vc = e * sigma**2 / (2 * eps * N)
phi0 = Vc / 4
C0 = eps / W
debye = np.sqrt(eps * VT / (e * N))

# Grid with the charged boundary on the middle node
h = 0.25e-9
half = 1600
x = h * np.arange(-half, half + 1)
left = np.where(x < 0, 1.0, 0.0)
left[half] = 0.5
right = 1.0 - left


def solve(bias, sheet=sigma, n_left=N, n_right=N):
    """Return w1, w2 and the barrier seen from the left grain, in volts.

    Newton's method starts above the solution; because the electron density
    is convex and increasing in the potential, it then descends steadily.
    """
    end = bias + VT * np.log(n_right / n_left)
    psi = np.full(x.size, max(end, 0.0))
    psi[0], psi[-1] = 0.0, end
    k = e / eps
    doping = n_left * left + n_right * right
    bands = np.zeros((3, x.size - 2))
    bands[0, 1:] = -1.0
    bands[2, :-1] = -1.0
    for _ in range(600):
        n_l = n_left * np.exp(psi / VT) * left
        n_r = n_right * np.exp((psi - end) / VT) * right
        n = n_l + n_r
        res = 2 * psi[1:-1] - psi[:-2] - psi[2:]
        res = res + h**2 * k * (n - doping)[1:-1]
        res[half - 1] += h * k * sheet
        bands[1] = 2 + h**2 * k * n[1:-1] / VT
        step = solve_banded((1, 1), bands, -res)
        psi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson-Boltzmann solver did not converge")
    n_l = np.exp(psi / VT) * left
    n_r = np.exp((psi - end) / VT) * right
    return h * np.sum(left - n_l), h * np.sum(right - n_r), -psi[half]


def capacitance(bias, sheet=sigma, n_left=N, n_right=N, d=0.02):
    """Charge on the right side differentiated with respect to bias."""
    up = solve(bias + d, sheet, n_left, n_right)[1]
    down = solve(bias - d, sheet, n_left, n_right)[1]
    return e * n_right * (up - down) / (2 * d)


print(f"inputs: eps_r {eps_r:.1f}, T {T:.0f} K, mass {mass_ratio:.2f} m_e")
print(f"doping {N*1e-6:.2e} cm^-3, boundary density {sigma*1e-4:.2e} cm^-2")
print(f"boundary charge magnitude {e*sigma*100:.4f} uC/cm2")
print(f"total width W {W*1e9:.2f} nm, Debye length {debye*1e9:.2f} nm")
print(f"thermal voltage {VT:.5f} V")
print(f"zero-bias barrier, depletion model {phi0:.4f} V")
print(f"collapse bias Vc {Vc:.4f} V")
print(f"plateau capacitance eps/W {C0*1e5:.3f} nF/cm2")
print("Poisson-Boltzmann: negative w1 means electron accumulation")

V_flat = Vc + VT
table = {}
for V in (0.0, 0.5, 1.0, 1.5, 2.0, 2.5, 3.0, V_flat, 4.0, 5.0):
    w1, w2, barrier = solve(V)
    C = capacitance(V)
    table[V] = (w1, w2, barrier, C)
    print(f"V {V:.3f} V: w1 {w1*1e9:.2f} nm, w2 {w2*1e9:.2f} nm, "
          f"barrier {barrier:.4f} V, C {C*1e5:.3f} nF/cm2")
    assert abs(w1 + w2 - W) < 1e-4 * W
    if V <= 2.0:
        shift = eps * V / (e * sigma)
        assert abs(w2 - (W / 2 + shift)) < 1e-3 * W
        assert abs(w1 - (W / 2 - shift)) < 1e-3 * W
        assert abs(barrier - phi0 * (1 - V / Vc)**2 - VT) < 1e-3
        # The remaining thermal correction is below 0.1 percent here.
        assert abs(C / C0 - 1) < 2e-3
    if V != V_flat:
        drops = np.array([barrier, barrier + V])
        widths = np.array([w1, w2])
        C_thermal = eps / np.sum(widths / (1 - np.exp(-drops / VT)))
        assert abs(C / C_thermal - 1) < 3e-3
        # First integral of the Poisson-Boltzmann equation on each side
        squares = 2*eps/(e*N) * (drops - VT*(1 - np.exp(-drops/VT)))
        assert np.all(np.abs(widths**2 - squares) < 2e-3 * W**2)

# Rounded collapse and the accumulation branch
assert abs(table[V_flat][2]) < 1e-3
C_flat = eps / (W + debye)
assert abs(table[V_flat][3] / C_flat - 1) < 3e-3
C_late = eps / np.sqrt(2 * eps * 5.0 / (e * N))
# The accumulation layer has a finite thickness, hence three percent.
assert abs(table[5.0][3] / C_late - 1) < 0.03
assert table[5.0][3] < table[4.0][3] < table[V_flat][3] < C0
print(f"formula C at flat left side {C_flat*1e5:.3f} nF/cm2")
print(f"one-sided depletion formula at 5 V {C_late*1e5:.3f} nF/cm2")

# Unequal doping: the total width can move either way
for name, nl, nr in (("heavier", N, 2*N), ("lighter", 2*N, N)):
    total = [sum(solve(v, sigma, nl, nr)[:2]) for v in (0, .48, .5, .52, 1)]
    slope = (total[3] - total[1]) / 0.04
    C_half = capacitance(0.5, sigma, nl, nr)
    assert abs(C_half * total[2] / eps - 1) < 5e-3
    predicted = eps / (e * total[2]) * (1/nr - 1/nl)
    assert abs(slope / predicted - 1) < 1e-2
    assert (total[4] - total[0]) * (nl - nr) > 0
    print(f"reverse side {name} (2:1): total width "
          f"{total[0]*1e9:.2f} nm at 0 V, {total[4]*1e9:.2f} nm at 1 V")

# Boundary charge that grows so as to keep the forward barrier fixed
sheet_pin = sigma / 2 * (1 + np.sqrt(1 + 1.0 / phi0))
w1p, w2p, barrier_pin = solve(1.0, sheet_pin)
C_pin = capacitance(1.0, sheet_pin)
assert abs(barrier_pin - table[0.0][2]) < 1e-3
assert abs(C_pin * sheet_pin / (N * eps) - 1) < 2e-3
assert C_pin < 0.9 * C0
print(f"pinned barrier at 1 V: barrier {barrier_pin:.4f} V, "
      f"width {(w1p+w2p)*1e9:.2f} nm")
print(f"pinned barrier at 1 V: C {C_pin*1e5:.3f} nF/cm2, "
      f"extra electrons {(sheet_pin-sigma)*1e-4:.2e} cm^-2")
fall = table[0.0][2] - table[1.0][2]
print(f"state density that changes the charge by 1% at 1 V, estimate: "
      f"{0.01*sigma/fall*1e-4:.2e} cm^-2 eV^-1")


# Thermionic current of the fixed-charge barrier. Tunnelling and slow transport
# through the depletion layers are left out, also from the heating and grain drop.
def current(V, temp=T):
    vt = kB * temp / e
    height = phi0 * (1 - V / Vc)**2 + vt
    speed = np.sqrt(kB * temp / (2 * np.pi * mass))
    return e * N * speed * np.exp(-height / vt) * (1 - np.exp(-V / vt))


def crossover(V, temp=T):
    """Frequency at which leakage conductance equals 2 pi f C."""
    d = 1e-4
    conductance = (current(V + d, temp) - current(V - d, temp)) / (2 * d)
    return conductance / (2 * np.pi * C0)


# Flux of Maxwellian electrons fast enough to pass, from the left and right
v_th = np.sqrt(kB * T / mass)
height = phi0 * (1 - 1.0 / Vc)**2 + VT
flux = []
for top in (height, height + 1.0):
    u0 = np.sqrt(2 * top / VT)
    flux.append(quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi),
                     u0, u0 + 12, epsabs=0, epsrel=1e-9)[0])
J_quad = e * N * v_th * (flux[0] - flux[1])
assert abs(J_quad / current(1.0) - 1) < 1e-6

for V in (0.5, 1.0, 2.0):
    J = current(V)
    print(f"at {V:.1f} V: leakage {J*1e-4:.3e} A/cm2, "
          f"crossover frequency {crossover(V):.3e} Hz")
for V in (1.0, 2.0):
    J = current(V)
    drop = J * grain / (e * N * mobility)
    print(f"at {V:.1f} V: grain drop {drop:.3e} V, "
          f"heating {J*V*1e-4:.3e} W/cm2")
print(f"grain inputs: length {grain*1e6:.0f} um, "
      f"mobility {mobility*1e4:.0f} cm2/Vs")
for temp in (300.0, 400.0):
    limit = brentq(lambda V: crossover(V, temp) / 1e6 - 1, 0.0, 2.0)
    print(f"bias where leakage equals 1 MHz displacement at "
          f"{temp:.0f} K: {limit:.3f} V")


# Semiclassical tunnelling below the top of the barrier
def tunnelling_factor(V):
    a = W / 2 - eps * V / (e * sigma)
    b = W / 2 + eps * V / (e * sigma)
    pos = np.linspace(-a, b, 3001)
    width = np.where(pos < 0, a, b)
    below = e*N/(2*eps) * (width**2 - (width - np.abs(pos))**2)
    depth = np.linspace(0, phi0 * (1 - V / Vc)**2, 500)
    action = np.array([2 * trapezoid(np.sqrt(
        2 * mass * e * np.maximum(d - below, 0)) / hbar, pos)
        for d in depth])
    return 1 + trapezoid(np.exp(depth / VT - action), depth) / VT


print(f"semiclassical estimate: tunnelling multiplies leakage by {tunnelling_factor(0.0):.2f} "
      f"near 0 V, {tunnelling_factor(1.0):.2f} at 1 V")
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
print(f"degeneracy ratio N/Nc {N/Nc:.4f}")
spacing = N**(-1/3)
print(f"mean donor spacing {spacing*1e9:.2f} nm, equals w1 at "
      f"{Vc*(1-2*spacing/W):.3f} V")
print(f"peak field: {e*N*table[1.0][1]/eps*1e-8:.3f} MV/cm at 1 V, "
      f"{e*sigma/eps*1e-8:.3f} MV/cm at collapse")
print(f"reverse-side energy drop: {table[1.0][2]+1:.3f} eV at 1 V, "
      f"{table[V_flat][2]+V_flat:.3f} eV at collapse")
print(f"rough band gap for comparison {gap:.1f} eV")
print(f"10% larger mass multiplies purely thermionic leakage by {1.1**-0.5:.3f}")
print(f"10% larger permittivity: Vc {Vc/1.1:.3f} V, zero-bias leakage "
      f"factor {np.exp(phi0*(1-1/1.1)/VT):.1f}")
print("done: every assertion held")
```

Output:

```
inputs: eps_r 9.0, T 300 K, mass 0.30 m_e
doping 1.00e+17 cm^-3, boundary density 1.80e+12 cm^-2
boundary charge magnitude 0.2884 uC/cm2
total width W 180.00 nm, Debye length 11.34 nm
thermal voltage 0.02585 V
zero-bias barrier, depletion model 0.8143 V
collapse bias Vc 3.2571 V
plateau capacitance eps/W 44.271 nF/cm2
Poisson-Boltzmann: negative w1 means electron accumulation
V 0.000 V: w1 90.00 nm, w2 90.00 nm, barrier 0.8401 V, C 44.271 nF/cm2
V 0.500 V: w1 76.18 nm, w2 103.82 nm, barrier 0.6093 V, C 44.271 nF/cm2
V 1.000 V: w1 62.37 nm, w2 117.63 nm, barrier 0.4169 V, C 44.271 nF/cm2
V 1.500 V: w1 48.55 nm, w2 131.45 nm, barrier 0.2628 V, C 44.270 nF/cm2
V 2.000 V: w1 34.74 nm, w2 145.26 nm, barrier 0.1471 V, C 44.242 nF/cm2
V 2.500 V: w1 20.97 nm, w2 159.03 nm, barrier 0.0682 V, C 43.877 nF/cm2
V 3.000 V: w1 7.45 nm, w2 172.55 nm, barrier 0.0191 V, C 42.652 nF/cm2
V 3.283 V: w1 -0.00 nm, w2 180.00 nm, barrier -0.0000 V, C 41.647 nF/cm2
V 4.000 V: w1 -18.01 nm, w2 198.01 nm, barrier -0.0325 V, C 38.842 nF/cm2
V 5.000 V: w1 -41.11 nm, w2 221.11 nm, barrier -0.0591 V, C 35.299 nF/cm2
formula C at flat left side 41.647 nF/cm2
one-sided depletion formula at 5 V 35.731 nF/cm2
reverse side heavier (2:1): total width 126.93 nm at 0 V, 105.54 nm at 1 V
reverse side lighter (2:1): total width 126.93 nm at 0 V, 145.21 nm at 1 V
pinned barrier at 1 V: barrier 0.8401 V, width 224.34 nm
pinned barrier at 1 V: C 35.521 nF/cm2, extra electrons 4.43e+11 cm^-2
state density that changes the charge by 1% at 1 V, estimate: 4.25e+10 cm^-2 eV^-1
at 0.5 V: leakage 4.568e-06 A/cm2, crossover frequency 2.689e+02 Hz
at 1.0 V: leakage 7.808e-03 A/cm2, crossover frequency 3.762e+05 Hz
at 2.0 V: leakage 2.654e+02 A/cm2, crossover frequency 7.122e+09 Hz
at 1.0 V: grain drop 4.873e-06 V, heating 7.808e-03 W/cm2
at 2.0 V: grain drop 1.656e-01 V, heating 5.308e+02 W/cm2
grain inputs: length 10 um, mobility 100 cm2/Vs
bias where leakage equals 1 MHz displacement at 300 K: 1.077 V
bias where leakage equals 1 MHz displacement at 400 K: 0.740 V
semiclassical estimate: tunnelling multiplies leakage by 2.08 near 0 V, 1.97 at 1 V
degeneracy ratio N/Nc 0.0243
mean donor spacing 21.54 nm, equals w1 at 2.477 V
peak field: 0.237 MV/cm at 1 V, 0.362 MV/cm at collapse
reverse-side energy drop: 1.417 eV at 1 V, 3.283 eV at collapse
rough band gap for comparison 3.3 eV
10% larger mass multiplies purely thermionic leakage by 0.953
10% larger permittivity: Vc 2.961 V, zero-bias leakage factor 17.5
done: every assertion held
```
